# Cooperon theory of h/2e conductance oscillations in a thin-walled cylinder: a program that tests the result

```python
"""Flux oscillations of the disorder-averaged conductance of a thin cylinder.

Result under test (spin degeneracy 2, no spin-orbit coupling):
  dG = -(2 e^2/(pi^2 hbar)) (L/H) sum_{m>=1} K0(m L/Lphi) cos(2 pi m Phi/(h/2e))
L: circumference, H: length, Phi: axial flux, Lphi = sqrt(D tau_phi),
D: diffusion constant, tau_phi: dephasing time, K0: modified Bessel function.
The Cooperon C solves [-D (grad + 2 i e A/hbar)^2 + 1/tau_phi] C = delta,
and the conductivity correction is -(2 e^2 D/(pi hbar)) C(r,r).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, expm
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import splu
from scipy.special import k0

rng = np.random.default_rng(12345)
pi = np.pi


def winding_sum(x, flux_pairs, terms=60):
    """sum_m K0(m x) cos(2 pi m flux), flux in units of h/2e."""
    m = np.arange(1, terms + 1)
    return float(np.sum(k0(m * x) * np.cos(2 * pi * m * flux_pairs)))


# ---- Cooperon equation solved on a lattice cylinder (circumference = 1) ----
def lattice_cooperon(x, flux_single, around=48, lengths=6):
    """D*C(r,r) at mid-length; flux_single in units of h/e, x = L/Lphi."""
    along = lengths * around + 1
    phase = np.exp(1j * 2 * 2 * pi * flux_single / around)  # pair charge 2e
    ring = np.zeros((around, around), complex)
    for j in range(around):
        ring[j, (j + 1) % around] += phase
        ring[(j + 1) % around, j] += np.conj(phase)
    chain = diags([np.ones(along - 1), np.ones(along - 1)], [-1, 1])
    size = along * around
    operator = ((4 + (x / around)**2) * identity(size)
                - kron(identity(along), csc_matrix(ring))
                - kron(chain, identity(around)))
    source = np.zeros(size, complex)
    site = (along // 2) * around
    source[site] = 1.0
    return splu(csc_matrix(operator)).solve(source)[site].real


x_test = 2.0
base = lattice_cooperon(x_test, 0.0)
lattice_errors = []
for flux in (0.10, 0.25):
    direct = lattice_cooperon(x_test, flux) - base
    formula = (winding_sum(x_test, 2 * flux) - winding_sum(x_test, 0)) / pi
    lattice_errors.append(abs(direct / formula - 1))
# tolerance: finite lattice spacing of 1/48 of the circumference
assert max(lattice_errors) < 0.005


# ---- Harmonics of the explicit sum over angular modes ----
def mode_harmonics(x, orders, cutoff=4000, points=64):
    flux = (np.arange(points) - points // 2) / points
    n = np.arange(-cutoff, cutoff + 1)
    total = np.array([np.sum(1 / np.sqrt((2 * pi * (n + f))**2 + x**2))
                      for f in flux])
    return np.array([2 * np.mean(total * np.cos(2 * pi * m * flux))
                     for m in orders])


# ---- Prefactor: open wire, against random scattering matrices ----
def wire_correction(points=300):
    """Cooperon prediction, per spin, in e^2/h, for absorbing ends."""
    matrix = (2 * np.eye(points) - np.eye(points, k=1)
              - np.eye(points, k=-1))
    return -2 * np.trace(np.linalg.inv(matrix)) / (points + 1)**2


def random_chain(channels=10, cavities=4, samples=5000):
    """Mean conductance without and with time-reversal symmetry."""
    size = 2 * channels
    unit = np.eye(channels)
    a, b = slice(0, channels), slice(channels, size)
    state = [None, None]
    for _ in range(cavities):
        z = (rng.normal(size=(samples, size, size))
             + 1j * rng.normal(size=(samples, size, size)))
        q, r = np.linalg.qr(z)
        d = np.diagonal(r, axis1=1, axis2=2)
        q = q * (d / abs(d))[:, None, :]
        for kind in (0, 1):
            s = q if kind == 0 else q.transpose(0, 2, 1) @ q
            if state[kind] is None:
                state[kind] = (s[:, b, a].copy(), s[:, b, b].copy())
                continue
            t, back = state[kind]
            step = s[:, b, a] @ np.linalg.inv(unit - back @ s[:, a, a])
            state[kind] = (step @ t,
                           s[:, b, b] + step @ back @ s[:, a, b])
    return [np.mean(np.sum(abs(t)**2, axis=(1, 2))) for t, _ in state]


wire_theory = wire_correction()
mean_broken, mean_symmetric = random_chain()
wire_measured = mean_symmetric - mean_broken
# tolerance: ten channels, four scatterers, and sampling noise near 0.01
assert abs(wire_measured - wire_theory) < 0.06


# ---- Disordered tight-binding cylinder, hopping 1, spinless ----
def anderson_cylinder(around=10, along=16, disorder=4.0, samples=3000):
    """Sample conductances (e^2/h) at flux 0, h/4e and h/2e."""
    energy = rng.uniform(-2, 2, (samples, 1))
    onsite = rng.uniform(-disorder / 2, disorder / 2,
                         (along, samples, around))
    idx = np.arange(around)
    results = []
    for flux in (0.0, 0.25, 0.5):  # units of h/e, single electron charge
        ring = np.zeros((around, around), complex)
        ring[idx, (idx + 1) % around] = -np.exp(2j * pi * flux / around)
        ring = ring + ring.conj().T
        green = path = None
        for col in range(along):
            a = np.repeat(-ring[None], samples, axis=0)
            contact = 1j if col in (0, along - 1) else 0
            a[:, idx, idx] += energy - onsite[col] + contact
            if green is not None:
                a -= green
            green = np.linalg.inv(a)
            path = green if path is None else path @ green
        results.append(4 * np.sum(abs(path)**2, axis=(1, 2)))
    return results


g_zero, g_quarter, g_half = anderson_cylinder()
pair_rise = g_quarter - (g_zero + g_half) / 2
pair_error = np.std(pair_rise) / np.sqrt(len(pair_rise))
single_change = g_half - g_zero
assert np.mean(pair_rise) > 5 * pair_error
assert abs(np.mean(single_change)) / 2 < np.mean(pair_rise) / 2
assert np.std(single_change) > 0.1 * np.mean(g_zero)

# ---- Worked example: n-type GaAs shell, rough typical parameters ----
e, hbar, kB = sc.e, sc.hbar, sc.k
mass = 0.067 * sc.m_e
permittivity = 12.9
density = 3e23           # m^-3
mobility = 0.2           # m^2/Vs
thickness = 40e-9
circumference = 1000e-9
length = 100e-6
temperature = 1.0
tau_phi = 40e-12
gamma = 0.025            # cubic spin splitting, eV nm^3
barrier = 0.7            # surface barrier, V

radius = circumference / (2 * pi)
kF = (3 * pi**2 * density)**(1 / 3)
fermi_energy = hbar**2 * kF**2 / (2 * mass)
tau = mobility * mass / e
vF = hbar * kF / mass
mean_path = vF * tau
D = vF * mean_path / 3
L_phi = np.sqrt(D * tau_phi)
x = circumference / L_phi
quantum = e**2 / sc.h
sheet = density * e * mobility * thickness
G = sheet * circumference / length
B_period = sc.h / (2 * e) / (pi * radius**2)
prefactor = 2 * e**2 / (pi**2 * hbar) * circumference / length
orders = np.array([1, 2, 3])
amplitudes = prefactor * k0(orders * x)
swing = prefactor * (winding_sum(x, 0) - winding_sum(x, 0.5))

harmonic_direct = mode_harmonics(x, orders)
assert np.allclose(harmonic_direct, 2 / pi * k0(orders * x), rtol=1e-3)
asymptote = np.sqrt(pi / (2 * orders * x)) * np.exp(-orders * x)
bessel_direct = harmonic_direct * pi / 2
assert np.all(abs(bessel_direct / asymptote - 1) < 1 / (8 * orders * x))


# ---- Field inside the wall: radial eigenvalue with reflecting walls ----
def wall_eigenvalue(ratio, points=400):
    """Lowest eigenvalue times R^2 at one period; ratio = d/R."""
    h = ratio / points
    r = 1 - ratio / 2 + h * (np.arange(points) + 0.5)
    inner, outer = r - h / 2, r + h / 2
    inner[0] = outer[-1] = 0.0  # no current through the surfaces
    diagonal = (inner + outer) / (r * h**2) + (1 / r - r)**2
    off = -(r[:-1] + h / 2) / (h**2 * np.sqrt(r[:-1] * r[1:]))
    return eigh_tridiagonal(diagonal, off, select='i',
                            select_range=(0, 0))[0][0]


wall_ratio = thickness / radius
wall_exact = wall_eigenvalue(wall_ratio)
wall_formula = wall_ratio**2 / 3
assert abs(wall_exact / wall_formula - 1) < 0.02  # finite d/R
x_wall = circumference * np.sqrt(
    1 / L_phi**2 + (e * B_period * thickness / hbar)**2 / 3)
wall_factor = k0(x_wall) / k0(x)

# ---- Spin-orbit coupling: spin algebra and cubic splitting ----
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
total_spin = [(np.kron(s, np.eye(2)) + np.kron(np.eye(2), s)) / 2
              for s in pauli]
swap = (np.eye(4) + sum(np.kron(s, s) for s in pauli)) / 2
decay = 0.7
spin_trace = np.trace(
    swap @ expm(-decay * sum(s @ s for s in total_spin))).real
assert abs(spin_trace - (3 * np.exp(-2 * decay) - 1)) < 1e-10
z, weight = np.polynomial.legendre.leggauss(10)
angle = 2 * pi * np.arange(20) / 20
nx = np.sqrt(1 - z[:, None]**2) * np.cos(angle)
ny = np.sqrt(1 - z[:, None]**2) * np.sin(angle)
cubic = np.sum(weight[:, None] * nx**2 * (ny**2 - z[:, None]**2)**2) / 40
assert abs(cubic - 4 / 105) < 1e-12
precession = 2 * gamma * e * 1e-27 * kF**3 / hbar
spin_rate = 2 * tau * precession**2 * cubic
x_triplet = circumference * np.sqrt(1 / L_phi**2 + spin_rate / D)
spin_factor = (1.5 * k0(orders * x_triplet)
               - 0.5 * k0(orders * x)) / k0(orders * x)

# ---- Rough sizes of other neglected effects ----
thermal_length = np.sqrt(hbar * D / (kB * temperature))
blocks = length * circumference / L_phi**2
fluctuation = (thermal_length / L_phi) * quantum / sheet / np.sqrt(blocks)
background = 2 * quantum / pi * np.log(L_phi / thickness) / sheet
resistance = 1 / sheet
nyquist_rate = (kB * temperature / hbar * resistance * quantum
                * np.log(1 / (2 * resistance * quantum)))
depletion = np.sqrt(2 * permittivity * sc.epsilon_0 * barrier
                    / (e * density))
bohr = sc.physical_constants['Bohr radius'][0] * permittivity / 0.067

# ---- Output ----
print(f"lattice Cooperon, largest relative error: {max(lattice_errors):.1e}")
print(f"open wire, Cooperon: {wire_theory:.4f} e^2/h per spin")
print(f"open wire, random matrices: {wire_measured:.3f} e^2/h per spin")
print(f"tight-binding mean G at flux 0: {np.mean(g_zero):.4f} e^2/h")
print(f"tight-binding mean G at h/4e: {np.mean(g_quarter):.4f} e^2/h")
print(f"tight-binding mean G at h/2e: {np.mean(g_half):.4f} e^2/h")
print(f"mean rise at h/4e: {np.mean(pair_rise):.4f} e^2/h")
print(f"standard error of that rise: {pair_error:.4f} e^2/h")
print(f"sample rms of G(h/2e)-G(0): {np.std(single_change):.3f} e^2/h")
print(f"GaAs effective mass: {mass / sc.m_e:.3f} m_e")
print(f"relative permittivity: {permittivity:.1f}")
print(f"electron density: {density * 1e-6:.1e} cm^-3")
print(f"mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"conducting thickness d: {thickness * 1e9:.0f} nm")
print(f"circumference L: {circumference * 1e9:.0f} nm")
print(f"mean radius R: {radius * 1e9:.1f} nm")
print(f"length H: {length * 1e6:.0f} um")
print(f"temperature: {temperature:.1f} K")
print(f"dephasing time: {tau_phi * 1e12:.0f} ps")
print(f"Fermi energy: {fermi_energy / e * 1e3:.1f} meV")
print(f"scattering time: {tau * 1e15:.1f} fs")
print(f"mean free path l: {mean_path * 1e9:.1f} nm")
print(f"kF*l: {kF * mean_path:.2f}")
print(f"diffusion constant D: {D * 1e4:.1f} cm2/s")
print(f"coherence length Lphi: {L_phi * 1e9:.1f} nm")
print(f"L/Lphi: {x:.3f}")
print(f"sheet conductance: {sheet * 1e3:.4f} mS = {sheet / quantum:.2f} e^2/h")
print(f"Drude conductance G: {G * 1e6:.3f} uS")
print(f"field period for h/2e: {B_period * 1e3:.2f} mT")
for m, amp, bes, asy in zip(orders, amplitudes, bessel_direct, asymptote):
    print(f"m={m}: amplitude {amp * 1e9:.4f} nS, K0 {bes:.3e}, "
          f"exponential form {asy:.3e}")
print(f"swing G(h/4e)-G(0): {swing * 1e9:.2f} nS")
print(f"swing / Drude G: {100 * swing / G:.3f} %")
print(f"wall eigenvalue*R^2, numerical: {wall_exact:.5f}")
print(f"wall eigenvalue*R^2, formula: {wall_formula:.5f}")
print(f"m=1 factor from wall field at one period: {wall_factor:.3f}")
print(f"cubic spin splitting constant: {gamma:.3f} eV nm^3")
print(f"spin relaxation time: {1e12 / spin_rate:.0f} ps")
print("spin-orbit factors m=1,2,3: "
      + ", ".join(f"{v:.3f}" for v in spin_factor))
print(f"thermal length: {thermal_length * 1e9:.0f} nm")
print(f"rough sample fluctuation / G: {100 * fluctuation:.2f} %")
print(f"non-oscillating correction / G: {100 * background:.1f} %")
print(f"rough electron-electron dephasing time: {1e12 / nyquist_rate:.0f} ps")
print(f"transverse subbands kF*d/pi: {kF * thickness / pi:.2f}")
print(f"kT / Fermi energy: {kB * temperature / fermi_energy:.4f}")
print(f"surface barrier: {barrier:.1f} V")
print(f"surface depletion width: {depletion * 1e9:.0f} nm")
print(f"n^(1/3)*Bohr radius (Mott: about 0.25): "
      f"{density**(1 / 3) * bohr:.2f}")
print("done: every assertion held")
```

Output:

```
lattice Cooperon, largest relative error: 8.6e-05
open wire, Cooperon: -0.3333 e^2/h per spin
open wire, random matrices: -0.299 e^2/h per spin
tight-binding mean G at flux 0: 0.7881 e^2/h
tight-binding mean G at h/4e: 0.8708 e^2/h
tight-binding mean G at h/2e: 0.7942 e^2/h
mean rise at h/4e: 0.0797 e^2/h
standard error of that rise: 0.0036 e^2/h
sample rms of G(h/2e)-G(0): 0.395 e^2/h
GaAs effective mass: 0.067 m_e
relative permittivity: 12.9
electron density: 3.0e+17 cm^-3
mobility: 2000 cm2/Vs
conducting thickness d: 40 nm
circumference L: 1000 nm
mean radius R: 159.2 nm
length H: 100 um
temperature: 1.0 K
dephasing time: 40 ps
Fermi energy: 24.4 meV
scattering time: 76.2 fs
mean free path l: 27.3 nm
kF*l: 5.65
diffusion constant D: 32.5 cm2/s
coherence length Lphi: 360.7 nm
L/Lphi: 2.773
sheet conductance: 0.3845 mS = 9.93 e^2/h
Drude conductance G: 3.845 uS
field period for h/2e: 25.99 mT
m=1: amplitude 22.3156 nS, K0 4.524e-02, exponential form 4.704e-02
m=2: amplitude 1.0042 nS, K0 2.036e-03, exponential form 2.079e-03
m=3: amplitude 0.0516 nS, K0 1.046e-04, exponential form 1.061e-04
swing G(h/4e)-G(0): 44.73 nS
swing / Drude G: 1.163 %
wall eigenvalue*R^2, numerical: 0.02110
wall eigenvalue*R^2, formula: 0.02106
m=1 factor from wall field at one period: 0.844
cubic spin splitting constant: 0.025 eV nm^3
spin relaxation time: 378 ps
spin-orbit factors m=1,2,3: 0.770, 0.600, 0.453
thermal length: 158 nm
rough sample fluctuation / G: 0.16 %
non-oscillating correction / G: 14.1 %
rough electron-electron dephasing time: 47 ps
transverse subbands kF*d/pi: 2.64
kT / Fermi energy: 0.0035
surface barrier: 0.7 V
surface depletion width: 58 nm
n^(1/3)*Bohr radius (Mott: about 0.25): 0.68
done: every assertion held
```
